# Intrinsic Anomalous Hall Conductivity of a Massive Dirac Band

**Q.** A magnetised ferromagnetic metal carrying a current can show a Hall voltage without an applied magnetic field. I am told that a gapped Dirac band contributes to it less and less as electrons are added. More carriers and less current? Start with the model.

**A.** Take one non-degenerate, isotropic cone in two dimensions,

$$H=\hbar v(k_x\sigma_x+k_y\sigma_y)+m\sigma_z ,$$

where $m$ is an energy produced by magnetism together with spin-orbit coupling. The Pauli matrices anticommute, so $H^2=(\hbar^2v^2k^2+m^2)\,1$. The energies are therefore $\pm E$ with $E=\sqrt{m^2+\hbar^2v^2k^2}$, and the gap is $2|m|$. I measure every energy from mid-gap. The electron charge is $-e$, and the Hall conductivity is defined by $J_x=\sigma_{xy}\mathcal E_y$, with $\mathcal E_y$ the electric field.

**Q.** An electron in a band moves with the group velocity. Summed over an equilibrium distribution that gives no current. Where does a transverse current come from?

**A.** From the slight mixing of bands caused by the field. A uniform field makes the wavevector drift, $\hbar\dot{\mathbf k}=-e\boldsymbol{\mathcal E}$. Let the electron start in band $n$, and write its state as $e^{i\varphi}(|n\rangle+\sum_{l\ne n}c_l|l\rangle)$, with $c_l$ of first order in $\dot{\mathbf k}$. To lowest order $-\hbar\dot\varphi=E_n$. Projecting the Schrödinger equation on $|l\rangle$ gives

$$E_nc_l+i\hbar\langle l|\dot n\rangle=E_lc_l .$$

Differentiating $H|n\rangle=E_n|n\rangle$ and projecting on $|l\rangle$ gives $\langle l|\partial_jn\rangle=\langle l|\partial_jH|n\rangle/(E_n-E_l)$. Hence

$$c_l=-i\hbar\sum_j\dot k_j\frac{\langle l|\partial_jH|n\rangle}{(E_n-E_l)^2}.$$

The velocity operator is $\partial_xH/\hbar$. Its mean has the group velocity as the zeroth-order part, and the first-order part is

$$\frac{2}{\hbar}\,\mathrm{Re}\sum_{l\ne n}\langle n|\partial_xH|l\rangle c_l
=2\dot k_y\,\mathrm{Im}\sum_{l\ne n}\frac{\langle n|\partial_xH|l\rangle\langle l|\partial_yH|n\rangle}{(E_n-E_l)^2}.$$

The term with $\dot k_x$ is absent because its matrix elements multiply to a real number. Now define

$$\Omega_n=-2\,\mathrm{Im}\sum_{l\ne n}\frac{\langle n|\partial_xH|l\rangle\langle l|\partial_yH|n\rangle}{(E_n-E_l)^2}.$$

Then $\dot x=\partial_xE_n/\hbar-\dot k_y\Omega_n$.

**Q.** You call that sum a Berry curvature. Is it one?

**A.** The Berry connection is $\mathbf A=i\langle n|\nabla_kn\rangle$, and its curl is

$$\partial_xA_y-\partial_yA_x=i\big(\langle\partial_xn|\partial_yn\rangle-\langle\partial_yn|\partial_xn\rangle\big)=-2\,\mathrm{Im}\langle\partial_xn|\partial_yn\rangle .$$

Insert a complete set of states between the two derivatives. The term $l=n$ is a product of two imaginary numbers, hence real, and drops out. The others reproduce the sum above.

The velocity formula can also be tried directly. In units $\hbar=v=m=1$, I let an upper-band state with $k_x=0.5$ evolve while a force along $y$ was switched on smoothly to 0.002 over a time of 40. The velocity in excess of the group velocity came out as $7.145\times10^{-4}$, against $7.142\times10^{-4}$ from $-\dot k_y\Omega$.

**Q.** Then give me the conductivity, and watch the sign.

**A.** With $\dot k_y=-e\mathcal E_y/\hbar$, the extra velocity is $+(e/\hbar)\mathcal E_y\Omega_n$. Multiplying by the charge $-e$ and summing over occupied states,

$$\sigma_{xy}=-\frac{e^2}{\hbar}\sum_n\int\frac{d^2k}{(2\pi)^2}\,f_n\Omega_n .$$

This uses the equilibrium occupation $f_n$, and that defines the intrinsic part. Scattering adds other contributions.

**Q.** What is the curvature of the cone?

**A.** Here $\partial_xH=\hbar v\sigma_x$ and $\partial_yH=\hbar v\sigma_y$. The projectors on the two bands are $P_\pm=\tfrac12(1\pm\hat{\mathbf h}\cdot\boldsymbol\sigma)$, with the unit vector $\hat{\mathbf h}=(\hbar vk_x,\hbar vk_y,m)/E$. For the upper band we need

$$\langle+|\sigma_x|-\rangle\langle-|\sigma_y|+\rangle=\mathrm{tr}(P_+\sigma_xP_-\sigma_y).$$

Multiply this out, keeping the overall factor $\tfrac14$ aside:

- The term without $\hat{\mathbf h}$ is $\mathrm{tr}\,\sigma_x\sigma_y=0$.
- The first linear term is $\hat h_z\,\mathrm{tr}(\sigma_z\sigma_x\sigma_y)=2i\hat h_z$.
- The second is $-\hat h_z\,\mathrm{tr}(\sigma_x\sigma_z\sigma_y)=+2i\hat h_z$.
- The quadratic term is $-4\hat h_x\hat h_y$, which is real.

The imaginary part is thus $\tfrac14\cdot4\hat h_z=m/E$. The energy difference is $2E$, so

$$\Omega_+=-2\hbar^2v^2\,\frac{m/E}{(2E)^2}=-\frac{m\hbar^2v^2}{2E^3}.$$

Exchanging the bands conjugates the product, so $\Omega_-=-\Omega_+$. The curvature is largest at $k=0$ and falls as $k^{-3}$ for $\hbar vk\gg|m|$. Half of its integral over the plane lies within $\hbar vk=\sqrt3\,|m|$.

**Q.** Now integrate. I expect the infinite lower band to cause trouble.

**A.** It converges. The angular integral gives $2\pi$, and $e^2/(2\pi\hbar)=e^2/h$, so

$$\sigma_{xy}=-\frac{e^2}{h}\sum_n\int k\,dk\,f_n\Omega_n .$$

From $E^2=m^2+\hbar^2v^2k^2$ we have $\hbar^2v^2k\,dk=E\,dE$. For the full lower band,

$$\int_0^\infty k\,\Omega_-\,dk=\frac m2\int_{|m|}^\infty\frac{dE}{E^2}=\frac{m}{2|m|}=\frac12\,\mathrm{sgn}\,m .$$

For the upper band filled to $E_F>|m|$,

$$\int_0^{k_F}k\,\Omega_+\,dk=-\frac m2\int_{|m|}^{E_F}\frac{dE}{E^2}=-\frac12\,\mathrm{sgn}\,m+\frac{m}{2E_F}.$$

With the Fermi level in the gap, the first integral stands alone and $\sigma_{xy}=-(e^2/2h)\,\mathrm{sgn}\,m$. With the upper band occupied, the constants cancel:

$$\sigma_{xy}=-\frac{e^2}{2h}\,\frac{m}{E_F}\qquad(E_F>|m|).$$

This answers your first question. The added electrons carry an anomalous velocity opposite to that of the lower band. What remains is the curvature of the upper-band states that are still empty, with reversed sign.

**Q.** And if I remove electrons instead?

**A.** Then the lower band is filled only where $E>|E_F|$. Its integral is $(m/2)\int_{|E_F|}^\infty dE/E^2=m/(2|E_F|)$. The conductivity is $-(e^2/2h)\,m/|E_F|$, symmetric under $E_F\to-E_F$.

**Q.** Suppose I count the Fermi energy from the band edge. Is it still an inverse law?

**A.** No. Put $E_F=|m|+\delta$. The magnitude relative to the plateau is $|m|/(|m|+\delta)$, which for $\delta\ll|m|$ is $1-\delta/|m|$, a linear fall. It approaches an inverse law in $\delta$ only for $\delta\gg|m|$.

In terms of density, a circle of radius $k_F$ holds $n=\pi k_F^2/(2\pi)^2=k_F^2/4\pi$ electrons per area and cone. Therefore

$$\sigma_{xy}=-\frac{e^2}{2h}\,\frac{m}{\sqrt{m^2+4\pi\hbar^2v^2n}},$$

which falls as $n^{-1/2}$ once $4\pi\hbar^2v^2n\gg m^2$.

**Q.** Put numbers in, for something a maker of magnetic conductors would recognise.

**A.** I take rough values in the regime of the kagome ferromagnet Fe$_3$Sn$_2$: $m=15$ meV, $v=2\times10^5$ m/s and $E_F=100$ meV. For simplicity I count two cones per bilayer, with curvature of the same sign, and take a bilayer spacing of 0.66 nm. Two coupled kagome layers would have four cones, at different energies, so the result illustrates the size of the effect and is not a prediction for the compound.

Then $\hbar v=0.1316$ eV nm, and

$$k_F=\frac{\sqrt{0.100^2-0.015^2}}{0.1316}\ \mathrm{nm^{-1}}=0.751\ \mathrm{nm^{-1}},$$

so that $n=k_F^2/4\pi=4.49\times10^{12}$ cm$^{-2}$ per cone. The upper-band curvature is $-38.5$ nm$^2$ at $k=0$ and only $-0.13$ nm$^2$ at the Fermi circle.

In units of $e^2/h$, the lower band of one cone gives $-0.500$ and the upper band $+0.425$. The sum is $-0.075$, equal to $-\tfrac12\times15/100$. With $e^2/h=38.74$ µS, two cones give $2\times(-0.075)\times38.74=-5.81$ µS per bilayer. Dividing by 0.66 nm yields $-8.8\times10^3$ S/m, or $-88$ S/cm.

**Q.** One point does not show a power law.

**A.** Keep $m$ fixed and integrate the curvature, obtained from numerical eigenvectors, at several Fermi energies:

| $E_F$ (meV) | $\sigma_{xy}$, one cone ($e^2/h$) |
|---:|---:|
| 10 | −0.5000 |
| 20 | −0.3750 |
| 50 | −0.1500 |
| 200 | −0.0375 |

The product $E_F\sigma_{xy}$ is $-7.5$ meV $e^2/h$ in the last three rows. In the first row, inside the gap, it is $-5$, because there the conductivity is constant.

**Q.** I still distrust the lower band. A crystal has no infinite cone, and a half-integer plateau looks odd.

**A.** The distrust is justified. If the lower band is cut off at energy $-\Lambda$, its integral becomes $\tfrac m2(1/|m|-1/\Lambda)$, and the metallic result changes to

$$-\frac{e^2}{2h}\,m\left(\frac1{E_F}-\frac1\Lambda\right).$$

The rest of the Brillouin zone decides what replaces the offset. In a two-dimensional crystal of independent electrons, the complete set of filled bands must give an integer, so another cone or remote states must supply the missing half.

A kagome lattice shows how this can work. Let the three sites of the cell be coupled by

$$H_{ij}=2(t+i\lambda)\cos(\mathbf k\cdot\mathbf d_{ij})$$

for the cyclic pairs 12, 23, 31, with $|\mathbf d_{ij}|=a/2$. At a zone corner, after a change of sign of one basis state, all three cosines equal $-\tfrac12$. The matrix is then cyclic, with eigenvalues $-2\,\mathrm{Re}[(t+i\lambda)\omega]$ for the three cube roots of unity $\omega$. These are $-2t$ and $t\pm\sqrt3\lambda$: a remote band and a Dirac pair with $m=\sqrt3\lambda$.

**Q.** How do you match the velocity?

**A.** Set $\lambda=0$ and call the product of the three cosines $p$. The three angles $\mathbf k\cdot\mathbf d_{ij}$ add to zero, so the squares of their cosines add to $1+2p$. With $x=E/t$ the characteristic equation is

$$x^3-4(1+2p)x-16p=(x+2)(x^2-2x-8p)=0 .$$

The Dirac pair is $x=1\pm\sqrt{1+8p}$. A small step $\mathbf q$ from the corner changes the angles by $\delta_i=\mathbf q\cdot\mathbf d_i$, with $\sum_i\delta_i=0$. Expanding $\ln|p|$ there, the first-order terms cancel and the second-order ones give $-2\sum_i\delta_i^2$. Thus

$$1+8p\simeq2\sum_i\delta_i^2=2\cdot\frac32\cdot\frac{q^2a^2}{4}=\frac34q^2a^2,$$

and $\hbar v=\sqrt3\,ta/2$. For a rough lattice constant $a=0.53$ nm, the example's velocity needs $t=0.287$ eV.

With the Fermi level in the Dirac gap, the two filled bands have total Chern number $-1$, where the Chern number is $\int\Omega\,d^2k/2\pi$ over the zone. The plateau therefore has magnitude $e^2/h$, one half from each of the two cones; its sign depends on the sense of the complex hopping. With $E_F$ counted from the middle of the gap, filling the upper pockets leaves 0.499 of the plateau at 30 meV, where the cone law says 0.500. At 100 meV it leaves 0.145 instead of 0.150, about 3% less than the cone law. In this lattice, warping and the remote band matter little. A different band structure could add a larger background.

**Q.** Wires run at room temperature. Your step at the Fermi energy is then quite blurred.

**A.** Any Fermi function is a weighted sum of steps:

$$f(E)=\int d\varepsilon\,\big(-f'(\varepsilon)\big)\,\theta(\varepsilon-E).$$

The conductivity is linear in the occupation. At fixed chemical potential $\mu$,

$$\sigma_{xy}(T)=\int d\varepsilon\,\big(-f'(\varepsilon)\big)\,\sigma_{xy}(\varepsilon,T=0).$$

At 300 K, $k_BT=25.9$ meV. With $\mu$ held at 100 meV, one cone gives $-0.102\,e^2/h$ instead of $-0.075$, an increase of 36%. More than half of the increase comes from energies above the gap, where $1/\varepsilon$ curves upward and averaging favours the low-energy side. Most of the rest comes from the plateau in the gap, which the thermal tail reaches. The leading correction,

$$\frac{\pi^2}{6}(k_BT)^2\,\frac{2}{\mu^2}=0.22,$$

has the right sign but falls short of the full average. Fixing $\mu$ supposes that other bands pin it; at fixed density of the cone alone it would fall to about 89 meV, and the increase would be 58%.

**Q.** You have avoided scattering. In a metal, can it be dropped by calling it weak?

**A.** No, and that is the strongest restriction on the result. Consider scalar impurities that are smooth on the scale of the lattice, so that they do not scatter between cones, but small compared with the Fermi wavelength. Within one cone they act as pointlike, with correlation strength $W$. Let attractive and repulsive ones balance, so that the third moment of the potential vanishes. Otherwise ordinary skew scattering adds a term that depends on the strength and density of the impurities. Let them also be dense, with many weak impurities per square Fermi wavelength, so that the disorder is Gaussian. Balance alone is not enough: fourth-order scattering off a single impurity leaves a skew term that does not depend on the impurity strength and falls as $1/n_i$ with the impurity density $n_i$. With a momentum cutoff near $1/(0.5\ \mathrm{nm})$ it is of order $e^2/h$ per cone when $n_i$ is comparable to the electron density of the example. In this answer and the next I set $\hbar=v=1$, write $\varepsilon=E_F>|m|$, and put $W=4g$ with $g\ll1$. The retarded Green function without disorder is

$$G_0^R=\frac{\varepsilon+\mathbf k\cdot\boldsymbol\sigma+m\sigma_z}{\varepsilon^2-m^2-k^2+i0}.$$

In the self-energy $W\int d^2k\,G_0^R/(2\pi)^2$ the term $\mathbf k\cdot\boldsymbol\sigma$ averages out. The imaginary part of the rest contains

$$\int\frac{k\,dk}{2\pi}\,\pi\,\delta(\varepsilon^2-m^2-k^2)=\frac14 .$$

With the real part absorbed in $\varepsilon$ and $m$, this gives $\Sigma^R=-ig(\varepsilon+m\sigma_z)$. Consequently

$$G^R=\frac{\alpha+\mathbf k\cdot\boldsymbol\sigma+\beta\sigma_z}{D},\qquad \alpha=\varepsilon(1+ig),\quad\beta=m(1-ig),$$

and to first order in $g$, $D=\varepsilon^2-m^2-k^2+i\eta$ with $\eta=2g(\varepsilon^2+m^2)$.

The Fermi-surface part of the Kubo–Středa formula is

$$\sigma_{xy}=\frac{e^2}{h}\int\frac{d^2k}{(2\pi)^2}\,\mathrm{tr}(\sigma_xG^RVG^A),$$

where $G^A=(G^R)^\dagger$ and $V$ is the $y$ vertex corrected by scattering. For a bare vertex $\sigma_y$, averaging the numerator over angle gives

$$(|\alpha|^2-|\beta|^2)\sigma_y+i(\alpha\beta^*-\alpha^*\beta)\sigma_x .$$

The part quadratic in $\mathbf k$ averages to zero. The full Fermi-surface part also contains products of two retarded or two advanced functions. In those, both factors carry the same $\alpha$ and $\beta$, so the $\sigma_x$ coefficient becomes $i(\alpha\beta-\alpha\beta)=0$ (or its conjugate). They add nothing to $\sigma_{xy}$, with or without vertex correction, and I have omitted them.

**Q.** Does this formula even return your intrinsic answer?

**A.** Try plain broadening, $\Sigma^R=-i\gamma$, without vertex correction. Then $\alpha=\varepsilon+i\gamma$, $\beta=m$ and $\eta=2\varepsilon\gamma$. The $\sigma_x$ coefficient is $-2\gamma m$, and for small $\eta$

$$\int\frac{k\,dk}{2\pi}\,\frac1{|D|^2}=\frac1{4\eta}=\frac1{8\varepsilon\gamma}.$$

The trace supplies a factor 2, so $\sigma_{xy}=-(e^2/h)\,4\gamma m/(8\varepsilon\gamma)=-(e^2/2h)\,m/\varepsilon$. This is the intrinsic law by a separate route. It also shows that the remaining, Fermi-sea part of the Kubo–Středa formula vanishes here in the clean limit.

Now restore the actual self-energy. To lowest order $i(\alpha\beta^*-\alpha^*\beta)=-4g\varepsilon m$, and $W/(4\eta)=1/[2(\varepsilon^2+m^2)]$. One impurity rung therefore turns $\sigma_y$ into $p\sigma_y-q\sigma_x$, with

$$p=\frac{\varepsilon^2-m^2}{2(\varepsilon^2+m^2)},\qquad q=\frac{2g\varepsilon m}{\varepsilon^2+m^2}.$$

By rotation symmetry it turns $\sigma_x$ into $p\sigma_x+q\sigma_y$. Let $V=A\sigma_y+B\sigma_x$ be $\sigma_y$ plus one rung acting on $V$. To lowest order in $g$,

$$A=1+pA,\qquad B=pB-qA,\qquad B=-\frac{q}{(1-p)^2}.$$

The integral in $\sigma_{xy}$ is the rung divided by $W$, and its trace with $\sigma_x$ is $2B/4g$. Since $1-p=(\varepsilon^2+3m^2)/[2(\varepsilon^2+m^2)]$,

$$\sigma_{xy}^{\rm ladder}=\frac{e^2}{h}\,\frac{B}{2g}=-\frac{e^2}{h}\,\frac{4\varepsilon m(\varepsilon^2+m^2)}{(\varepsilon^2+3m^2)^2}.$$

**Q.** The impurity strength has gone, but the answer has changed!

**A.** Yes. Weaker scattering makes each sideways event rarer but lets the nonequilibrium distribution grow, and the two factors cancel. The ratio to the intrinsic part is

$$\frac{8\varepsilon^2(\varepsilon^2+m^2)}{(\varepsilon^2+3m^2)^2}.$$

It tends to 1 at the band edge, with $g\to0$ taken first, and to 8 for $\varepsilon\gg|m|$. In the example it is 7.2, giving $-0.54\,e^2/h$ per cone. Solving the ladder equation numerically at $g=10^{-3}$ gives $-0.537$.

The ladder is not the whole answer, however. Diagrams with one pair of crossed impurity lines are of the same order in $g$, and far above the gap they cancel most of it. I quote the total for this disorder without deriving it:

$$\sigma_{xy}=-\frac{e^2}{h}\,\frac{8\varepsilon m^3}{(\varepsilon^2+3m^2)^2}.$$

In the example this is $-0.024\,e^2/h$ per cone, about a third of the intrinsic value. This is a small remainder of two large terms, so it holds only in the pointlike limit. For impurities with a Gaussian potential $\propto e^{-r^2/2r_0^2}$ and $r_0=0.5$ nm, the ladder alone already changes by about $0.06\,e^2/h$, more than the remainder itself. The far tail falls as $\varepsilon^{-3}$, so for these impurities even the inverse law is lost.

The result also depends on the kind of impurity. Take independent atom-sized impurities on the sites of the kagome lattice above. There $H(\mathbf k)=H(-\mathbf k)$, so the velocity is odd in $\mathbf k$, and the vertex correction, which is local to a site, sums to zero. By symmetry the self-energy is the same on all three sites, which is the plain broadening tried above. For weak scattering the ladder then stays close to the intrinsic value.

**Q.** So what should someone designing a magnetic wire take from $-88$ S/cm?

**A.** It is the intrinsic share of two idealised cones. Real Fe$_3$Sn$_2$ has further bands at the Fermi level and dispersion between layers, neither of which is included. The assumption most clearly broken in a real wire is the absence of scattering. Weak impurities that scatter only within a cone reduce the number to about a third in the pointlike limit, if attractive and repulsive ones balance and they far outnumber the carriers. For impurities of finite size that fraction is uncertain. If the two signs do not balance, or if such impurities are dilute, skew scattering can outweigh the intrinsic part. Weak atom-sized impurities, as in the kagome example, can leave the number nearly unchanged. Warming to 300 K at fixed $\mu$ moves it by 36%. Any weakening of the magnetism on warming would also change $m$, which I held fixed.

For a rough longitudinal resistivity of 100 µΩ cm, the longitudinal conductivity is about $10^4$ S/cm. The Hall angle is then $88/10^4\approx0.009$. In a long wire that carries no transverse current, the transverse field is about 0.9% of the longitudinal one. At fixed $\sigma_{xx}$, the Hall term lowers $\rho_{xx}=\sigma_{xx}/(\sigma_{xx}^2+\sigma_{xy}^2)$ by a relative amount of about $0.009^2$, or less than $10^{-4}$. For these parameters the intrinsic effect matters as a transverse signal and hardly at all for the resistance of the line. The numerical output lists the values behind these estimates.

## Computed values

```
TESTS
extra velocity, time evolution (units of v): 7.1450e-04
extra velocity, curvature formula (units of v): 7.1417e-04
INPUTS (rough)
half-gap m: 15 meV
Fermi energy from mid-gap: 100 meV
Dirac velocity: 2.0e+05 m/s
bilayer spacing: 0.66 nm
in-plane lattice constant: 0.53 nm
cones per bilayer: 2
longitudinal resistivity: 100 micro-ohm cm
RESULTS
hbar v: 0.1316 eV nm
Fermi wavevector: 0.7510 1/nm
electron density per cone: 4.489e+12 1/cm^2
upper-band curvature at k=0: -38.51 nm^2
upper-band curvature at Fermi circle: -0.1300 nm^2
lower-band part, one cone: -0.5000 e^2/h
upper-band part, one cone: 0.4250 e^2/h
sum, one cone: -0.0750 e^2/h
conductance quantum e^2/h: 38.740 microsiemens
sheet Hall conductivity, two cones: -5.811 microsiemens
bulk Hall conductivity: -88.0 S/cm
Hall angle |sigma_xy| rho_xx: 0.00880
TABLE: EF (meV), one-cone sigma_xy (e^2/h), EF*sigma_xy (meV e^2/h)
     10  -0.5000  -5.000
     15  -0.5000  -7.500
     20  -0.3750  -7.500
     30  -0.2500  -7.500
     50  -0.1500  -7.500
    100  -0.0750  -7.500
    200  -0.0375  -7.500
NEGLECTED EFFECTS
thermal energy at 300 K: 25.85 meV
one cone at 300 K: -0.1017 e^2/h
ratio to zero temperature: 1.356
ladder disorder, one cone, numerical: -0.5374 e^2/h
ladder disorder, one cone, formula: -0.5384 e^2/h
ladder formula / intrinsic: 7.178
kagome hopping: 0.2868 eV
kagome gap at zone corner: 30.00 meV
Chern number of filled kagome bands: -1
kagome fraction of plateau at 30 meV: 0.4990 (cone law 0.5000)
kagome fraction of plateau at 100 meV: 0.1452 (cone law 0.1500)
```
